TIMOSHENKO CURVATURE OF AN ALUMINIUM–SILICON ACTUATOR STRIP

Result

A strip consists of a silicon layer (1) bonded to an aluminium layer (2), with thicknesses t₁ and t₂, Young's moduli E₁ and E₂ along the strip, and linear expansion coefficients α₁ and α₂. A uniform temperature change ΔT from the flat, stress-free state gives the curvature

κ = 6 (α₂ − α₁) ΔT (1 + m)² / { h [3(1 + m)² + (1 + mn)(m² + 1/(mn))] },

with m = t₁/t₂, n = E₁/E₂ and h = t₁ + t₂. Positive κ puts the aluminium on the convex side.

An equivalent form shows the responses more directly:

κ = 3 (α₂ − α₁) ΔT / [2h (1 + s²)],
s = [√(m³n) − 1/√(mn)] / [2(1 + m)].

Three consequences follow.

• At fixed h and ΔT, |κ| has the ceiling 3|α₂ − α₁||ΔT|/(2h), reached when s = 0, that is, when m²n = 1. The case m = n = 1 is one example.
• s increases with m and with n. When m²n > 1, s is positive, so a rise in either ratio lowers |κ|h.
• For t₂/t₁ → 0 the curvature approaches the Stoney form κ = 6E₂t₂(α₂ − α₁)ΔT/(E₁t₁²).

Premises

The layers are linearly elastic and perfectly bonded. Plane cross-sections stay plane, and the stress is uniaxial along the strip. No external force or moment acts. Material coefficients are constant over the temperature change. Both layers are assumed to be single crystals with a cube axis along the strip, so that for each

E = (C₁₁ − C₁₂)(C₁₁ + 2C₁₂)/(C₁₁ + C₁₂).

Base strip

The compiled elastic constants are C₁₁ = 106.75 GPa and C₁₂ = 60.41 GPa for aluminium (Blaschke, room temperature), and C₁₁ = 165.64 GPa and C₁₂ = 63.94 GPa for silicon (Oses 2018). They give E₂ = 63.1 GPa and E₁ = 130 GPa, hence n = 2.06. The compiled expansion coefficients at 293 K are α₂ = 23.1 ppm/K and α₁ = 2.6 ppm/K (Kaye and Laby Online).

The silicon is 2 µm thick and the aluminium 1 µm, so m = 2. Heating by 50 K gives s² = 0.354 and κ₀ = 379 m⁻¹. For a cantilever of length L = 200 µm with small slopes, integrating the curvature twice from the clamped end gives a tip displacement κ₀L²/2 = 7.57 µm towards the silicon side.

Question

Starting from the base strip each time, how does the curvature respond to each of these changes?

A. The strip is cooled by 25 K from the flat state instead of being heated.
B. The aluminium modulus is multiplied by an assumed factor f = 0.8.
C. The aluminium thickness is tripled.
D. The silicon thickness is halved.
E. The change in B is made on a different strip, which has the same h and ΔT but is matched beforehand so that m²n = 1.

Answer by reasoning

A. Curvature is proportional to ΔT. The temperature change has the opposite sign and half the size, so κ reverses and its magnitude halves. The aluminium is now on the concave side.

B. Softer aluminium raises n. Since m²n = 8.24 exceeds 1, s² grows and κ falls. The square bracket in the first formula equals

3(1 + m)² + 1 + m² + m³n + 1/(mn).

When n is divided by f < 1, no term grows by more than the factor 1/f, and some do not grow at all. The curvature therefore keeps more than the fraction f of its old value.

C. More aluminium might seem to promise more bending, but h grows from 3 to 5 parts. Even at the ceiling, the new curvature could be no more than (3/5)(1 + s₀²) = 0.812 times κ₀, where s₀ is the base value of s. The curvature must fall. With m = 2/3, m²n = 0.916 is close to 1, so the response should lie near this bound.

D. Thinner silicon reduces h by the factor 2/3, which alone raises κ by 3/2. It also lowers m to 1. Because m²n = n still exceeds 1, s² falls and κ rises further. The ceiling limits the total factor to (3/2)(1 + s₀²) = 2.03.

E. The matched strip starts at s = 0, the ceiling for its h. A modulus change in either direction must lower κ. After the change m²n = 1/f, so

s² = [m/(1 + m)²] (1 − f)²/(4f) ≤ (1 − f)²/(16f),

because m/(1 + m)² ≤ 1/4. The fractional loss s²/(1 + s²) is thus below 0.312 percent.

Answer by calculation

Inserting the changed values into the formula gives:

A. κ = −189 m⁻¹; κ/κ₀ = −0.500.
B. κ = 349 m⁻¹; κ/κ₀ = 0.923.
C. κ = 307 m⁻¹; κ/κ₀ = 0.812.
D. κ = 743 m⁻¹; κ/κ₀ = 1.96.
E. The matched strip has 1.23 µm of silicon and 1.77 µm of aluminium. Its curvature falls from 512 to 511 m⁻¹, a loss of 0.302 percent.

Every sign and bound agrees with the reasoning. Case C also shows why the Stoney form cannot be carried over to this strip: it predicts a threefold increase where the full formula gives a decrease. For the base strip itself, the Stoney form gives 1.97 times κ₀.

Proof

1. Equilibrium. Let z be measured from the interface towards the aluminium. The axial strain is ε₀ + κz, where ε₀ is the interface strain. Let P be the tensile force per unit width in the silicon. Zero net force requires −P in the aluminium.

In layer i the stress varies with z at the rate Eᵢκ. Its moment per unit width about the layer's own mid-plane is therefore Eᵢκtᵢ³/12. The mid-planes lie at −t₁/2 and +t₂/2, so zero total moment about the interface reads

−Pt₁/2 − Pt₂/2 + κ(E₁t₁³ + E₂t₂³)/12 = 0,

which gives

P = κ(E₁t₁³ + E₂t₂³)/(6h).

2. Continuity. The interface strain is the same when calculated from either layer:

α₁ΔT + P/(E₁t₁) + κt₁/2 = α₂ΔT − P/(E₂t₂) − κt₂/2.

Rearranged,

(α₂ − α₁)ΔT = κh/2 + P[1/(E₁t₁) + 1/(E₂t₂)].

3. Elimination of P. Substitution gives

κ = 6h(α₂ − α₁)ΔT / {3h² + (E₁t₁³ + E₂t₂³)[1/(E₁t₁) + 1/(E₂t₂)]}.

With t₁ = mt₂ and E₁ = nE₂, the product in the denominator becomes

t₂²(1 + m³n)[1 + 1/(mn)] = t₂²(1 + mn)[m² + 1/(mn)].

Since h = (1 + m)t₂, dividing numerator and denominator by t₂² yields the first formula.

4. Ceiling form. Expansion gives

(1 + mn)[m² + 1/(mn)] = (1 + m)² + m³n − 2m + 1/(mn)
= (1 + m)² + [√(m³n) − 1/√(mn)]².

The square bracket in the first formula is therefore 4(1 + m)²(1 + s²), which yields the second formula. Since s² ≥ 0, the ceiling follows.

5. Monotonicity. In s, the term √(m³n)/(1 + m) increases with m and with n, while the subtracted term 1/[√(mn)(1 + m)] decreases with both. Hence s increases with both ratios.

6. Thin aluminium. As m → ∞ at fixed n, s² approaches mn/4 in ratio and h approaches t₁. The second formula then becomes 6(α₂ − α₁)ΔT/(mnt₁), which is the Stoney form.